# Space-charge resistance of a SiC drift layer behind an avalanche zone: test program

```python
"""Space-charge resistance of an avalanche diode with a thin avalanche zone.

Result under test:  R_sc = dV/dI = W^2 / (2 eps v A)
W   width of the depleted drift layer (cm)
v   saturated electron speed (cm/s)
A   area (cm^2)
eps permittivity (F/cm)
The field at the entrance of the drift layer is taken as fixed by the
avalanche. A full calculation with impact ionization tests that assumption.
Lengths are in cm, fields in V/cm, densities in cm^-3.
"""
import math
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

q = const.e
eps = 9.7 * const.epsilon_0 / 100.0      # F/cm
W = 5.0e-4
v_e = 2.0e7
A = 1.0e-3
donors = 5.0e15

# Rough typical values for 4H-SiC
v_h = 1.0e7                              # hole speed, cm/s
a_e, b_e = 1.76e8, 3.30e7                # electron ionization: 1/cm, V/cm
a_h, b_h = 3.41e8, 2.50e7                # hole ionization: 1/cm, V/cm
mobility = 800.0                         # cm^2/(V s)
sat_power = 1.2                          # sharpness of velocity saturation

I_low, I_high = 0.01, 1.0                # A

R_formula = W**2 / (2 * eps * v_e * A)


def ionization(field):
    """Electron and hole ionization coefficients in 1/cm."""
    if field < 1.0e5:
        return 0.0, 0.0
    return a_e * math.exp(-b_e / field), a_h * math.exp(-b_h / field)


def integrate_diode(peak_field, current, layers):
    """March field, electron share of current and voltage through the diode.

    layers: list of (thickness, donor density, number of steps).
    Returns final field, electron share, voltage, field at drift entrance.
    """
    J = current / A

    def slopes(field, share):
        alpha, beta = ionization(field)
        mobile = J * (share / v_e - (1 - share) / v_h)
        return ((mobile - q * density) / eps,
                alpha * share + beta * (1 - share), field)

    field, share, voltage = peak_field, 0.0, 0.0
    entrance = field
    for thickness, density, steps in layers:
        entrance = field
        h = thickness / steps
        for _ in range(steps):
            k1 = slopes(field, share)
            k2 = slopes(field + h / 2 * k1[0], share + h / 2 * k1[1])
            k3 = slopes(field + h / 2 * k2[0], share + h / 2 * k2[1])
            k4 = slopes(field + h * k3[0], share + h * k3[1])
            step = [h / 6 * (s1 + 2 * s2 + 2 * s3 + s4)
                    for s1, s2, s3, s4 in zip(k1, k2, k3, k4)]
            field += step[0]
            share += step[1]
            voltage += step[2]
    return field, share, voltage, entrance


def solve_diode(current, zone, dose):
    """Find the peak field for which no hole enters at the n+ contact."""
    sheet = zone / 10
    layers = [(zone, donors, 200), (sheet, dose / sheet, 60),
              (W, donors, 300)]
    peak = brentq(lambda f: integrate_diode(f, current, layers)[1] - 1.0,
                  2.5e6, 5.0e6, xtol=1e-3, rtol=1e-12)
    far, _, voltage, entrance = integrate_diode(peak, current, layers)
    return peak, entrance, far, voltage


def drift_voltage(current, entrance_field, speed):
    """Voltage over the drift layer from Gauss's law with given speed(field)."""
    def slopes(x, state):
        field = state[0]
        return [(current / (A * speed(field)) - q * donors) / eps, field]
    sol = solve_ivp(slopes, (0, W), [entrance_field, 0.0],
                    rtol=1e-10, atol=1e-6, max_step=W / 50)
    assert sol.success
    return sol.y[1, -1]


def saturating_speed(field):
    ratio = mobility * field / v_e
    return mobility * field / (1 + ratio**sat_power) ** (1 / sat_power)


# Whole diode, thick and thin avalanche layers
zone_thick, dose_thick = 0.4e-4, 1.1e13
zone_thin, dose_thin = 0.1e-4, 1.4e13
low = solve_diode(I_low, zone_thick, dose_thick)
high = solve_diode(I_high, zone_thick, dose_thick)
R_thick = (high[3] - low[3]) / (I_high - I_low)
low_thin = solve_diode(I_low, zone_thin, dose_thin)
high_thin = solve_diode(I_high, zone_thin, dose_thin)
R_thin = (high_thin[3] - low_thin[3]) / (I_high - I_low)

# Drift layer alone, entrance field held fixed
E_d = low[1]
R_gauss = (drift_voltage(I_high, E_d, lambda f: v_e)
           - drift_voltage(I_low, E_d, lambda f: v_e)) / (I_high - I_low)
R_unsat = (drift_voltage(I_high, E_d, saturating_speed)
           - drift_voltage(I_low, E_d, saturating_speed)) / (I_high - I_low)

dev_thick = R_thick / R_formula - 1
dev_thin = R_thin / R_formula - 1
added_far_field = I_high * W / (eps * v_e * A)
peak_shift = high[0] - low[0]

assert abs(R_gauss / R_formula - 1) < 1e-5
assert round(R_formula, 1) == 7.3
assert abs(dev_thick) < 0.10             # finite zone: order zone/W
assert abs(dev_thin) < 0.03
assert abs(dev_thin) < abs(dev_thick)
assert abs(peak_shift) < 0.1 * added_far_field
assert min(low[2], high[2]) > 2.0e5      # depleted and near saturation
assert max(ionization(max(low[1], high[1]))) * W < 1e-3
assert abs(R_unsat / R_formula - 1) < 0.05

# Sizes of other neglected effects, from rough typical data
resistivity, substrate = 0.02, 350e-4    # ohm cm, cm
R_substrate = resistivity * substrate / A
heat_capacity, conductivity = 2.2, 3.7   # J/(cm^3 K), W/(cm K)
temp_coeff, pulse = 1.0e-4, 100e-9       # 1/K, s
V_op = high[3]
length = W + 1.1 * zone_thick
heating = V_op * I_high * pulse / (A * length * heat_capacity)
R_pulse = temp_coeff * V_op * heating / I_high
theta_dc = 1 / (4 * conductivity * math.sqrt(A / math.pi))
R_dc = temp_coeff * low[3]**2 * theta_dc
gap, mass = 3.26 * q, 0.2 * const.m_e
tunnel = (4 * math.sqrt(2 * mass) * gap**1.5
          / (3 * const.hbar * q * high[0] * 100))

C = eps * A / W
tau = W / v_e
print(f"drift width W = {W*1e4:.1f} um = {W:.1e} cm")
print(f"electron speed v = {v_e:.1e} cm/s")
print(f"area A = {A:.1e} cm2")
print(f"permittivity eps = {eps:.4e} F/cm")
print(f"R_sc from formula = {R_formula:.3f} ohm")
print(f"specific resistance R_sc*A = {R_formula*A*1e3:.3f} mohm cm2")
print(f"R_sc from integrated Gauss law = {R_gauss:.3f} ohm")
print(f"transit time W/v = {tau*1e12:.1f} ps")
print(f"drift capacitance = {C*1e12:.3f} pF")
print(f"donor density = {donors:.1e} cm-3")
print(f"electron density at 1 A = {I_high/(q*v_e*A):.2e} cm-3")
print(f"far-end field added at 1 A = {added_far_field/1e6:.4f} MV/cm")
print(f"voltage added at 1 A = {R_formula*I_high:.2f} V")
print("-- whole diode with ionization, rough 4H-SiC data --")
print(f"ionization, electrons: a = {a_e:.2e} 1/cm, b = {b_e:.2e} V/cm")
print(f"ionization, holes: a = {a_h:.2e} 1/cm, b = {b_h:.2e} V/cm")
print(f"hole speed = {v_h:.1e} cm/s")
for name, zone, dose in (("thick", zone_thick, dose_thick),
                         ("thin", zone_thin, dose_thin)):
    print(f"{name} case: avalanche layer = {zone*1e4:.2f} um, "
          f"donor sheet = {dose:.1e} cm-2")
for current, res in ((I_low, low), (I_high, high)):
    print(f"thick case, I = {current:.2f} A: V = {res[3]:.2f} V")
    print(f"  peak field = {res[0]/1e6:.4f} MV/cm")
    print(f"  drift entrance field = {res[1]/1e6:.4f} MV/cm")
    print(f"  far-end field = {res[2]/1e6:.4f} MV/cm")
print(f"peak field shift / added far field = "
      f"{100*peak_shift/added_far_field:.2f} %")
print(f"slope, thick case = {R_thick:.3f} ohm ({100*dev_thick:+.2f} %)")
print(f"slope, thin case = {R_thin:.3f} ohm ({100*dev_thin:+.2f} %)")
print("-- other neglected effects, rough data --")
print(f"mobility = {mobility:.0f} cm2/Vs, exponent = {sat_power:.1f}")
print(f"R_sc with incomplete saturation = {R_unsat:.3f} ohm")
print(f"R_sc with speed 20 % lower = {R_formula/0.8:.2f} ohm")
print(f"substrate: {resistivity:.2f} ohm cm, {substrate*1e4:.0f} um")
print(f"substrate resistance = {R_substrate:.2f} ohm")
print(f"heat capacity = {heat_capacity:.1f} J/(cm3 K)")
print(f"thermal conductivity = {conductivity:.1f} W/(cm K)")
print(f"breakdown temperature coefficient = {temp_coeff:.1e} 1/K")
print(f"power at 1 A = {V_op*I_high:.0f} W")
print(f"heating, {pulse*1e9:.0f} ns pulse, no heat loss = {heating:.0f} K")
print(f"heating share of slope at pulse end = {R_pulse:.1f} ohm")
print(f"continuous thermal resistance = {theta_dc:.1f} K/W")
print(f"heating share of slope, continuous, low I = {R_dc:.0f} ohm")
print(f"tunnelling: gap = {gap/q:.2f} eV, mass = {mass/const.m_e:.1f} m_e")
print(f"tunnelling exponent at peak field = {tunnel:.0f}")
print("no test failed")
```

It prints:

```
drift width W = 5.0 um = 5.0e-04 cm
electron speed v = 2.0e+07 cm/s
area A = 1.0e-03 cm2
permittivity eps = 8.5886e-13 F/cm
R_sc from formula = 7.277 ohm
specific resistance R_sc*A = 7.277 mohm cm2
R_sc from integrated Gauss law = 7.277 ohm
transit time W/v = 25.0 ps
drift capacitance = 1.718 pF
donor density = 5.0e+15 cm-3
electron density at 1 A = 3.12e+14 cm-3
far-end field added at 1 A = 0.0291 MV/cm
voltage added at 1 A = 7.28 V
-- whole diode with ionization, rough 4H-SiC data --
ionization, electrons: a = 1.76e+08 1/cm, b = 3.30e+07 V/cm
ionization, holes: a = 3.41e+08 1/cm, b = 2.50e+07 V/cm
hole speed = 1.0e+07 cm/s
thick case: avalanche layer = 0.40 um, donor sheet = 1.1e+13 cm-2
thin case: avalanche layer = 0.10 um, donor sheet = 1.4e+13 cm-2
thick case, I = 0.01 A: V = 483.73 V
  peak field = 3.0329 MV/cm
  drift entrance field = 0.9436 MV/cm
  far-end field = 0.4775 MV/cm
thick case, I = 1.00 A: V = 491.41 V
  peak field = 3.0331 MV/cm
  drift entrance field = 0.9445 MV/cm
  far-end field = 0.5073 MV/cm
peak field shift / added far field = 0.69 %
slope, thick case = 7.757 ohm (+6.59 %)
slope, thin case = 7.387 ohm (+1.50 %)
-- other neglected effects, rough data --
mobility = 800 cm2/Vs, exponent = 1.2
R_sc with incomplete saturation = 7.374 ohm
R_sc with speed 20 % lower = 9.10 ohm
substrate: 0.02 ohm cm, 350 um
substrate resistance = 0.70 ohm
heat capacity = 2.2 J/(cm3 K)
thermal conductivity = 3.7 W/(cm K)
breakdown temperature coefficient = 1.0e-04 1/K
power at 1 A = 491 W
heating, 100 ns pulse, no heat loss = 41 K
heating share of slope at pulse end = 2.0 ohm
continuous thermal resistance = 3.8 K/W
heating share of slope, continuous, low I = 89 ohm
tunnelling: gap = 3.26 eV, mass = 0.2 m_e
tunnelling exponent at peak field = 59
no test failed
```
